# Grain density of a crystallised amorphous film: limits and scaling

## Model and dimensions

An amorphous silicon-germanium film of thickness $h$ and unlimited lateral extent crystallises at fixed temperature and composition. Point nuclei appear independently at a steady rate $I$ per amorphous volume; the faces add none. Each grows isotropically at constant speed $v$ until it meets another grain or a face. Let $N$ be the final number of grains per film area, buried grains included.

**Predict:** how many dimensionless groups control $N$?

One. The dimensions of $I$ are length$^{-3}$ time$^{-1}$, so $I$ and $v$ define a length $\ell$, and

$$\ell=(v/I)^{1/4},\qquad \eta=h/\ell,\qquad N=F(\eta)/\ell^2 .$$

Small $h$, small $I$ and large $v$ thus lead to the same thin limit, $\eta\ll1$. Their opposites lead to the thick limit.

## Counting grains

Measure lengths in units of $\ell$, with depth $z$ and $R=vt/\ell$ at time $t$. A point is amorphous if no growth sphere has reached it. Fictitious nuclei inside crystallised material may be counted, because their spheres lie within older ones. Poisson statistics then gives the survival probability $e^{-W}$, where $W$ is the volume of a sphere about the point, clipped by the film, integrated over its radius $r$ from $0$ to $R$.

A face at distance $a<r$ removes a cap of volume $\pi(r-a)^2(2r+a)/3$. Integration gives

$$W=\frac{\pi}{3}R^4-C(z)-C(\eta-z),\qquad C(a)=\frac{\pi}{6}(R-a)^3(R+a),$$

with $C(a)=0$ for $R<a$. Real nuclei form in surviving material, so

$$F(\eta)=\int_0^\eta dz\int_0^\infty e^{-W}\,dR .$$

## Thin films

**Predict:** which power of $R$ leads once the spheres span the film?

The quartic terms cancel. For $R>\eta$,

$$W=\frac{\pi}{3}\eta R^3-\frac{\pi}{3}\left[z^3+(\eta-z)^3\right]R+\frac{\pi}{6}\left[z^4+(\eta-z)^4\right].$$

With $R=\eta^{-1/3}y$, these terms have orders $1$, $\eta^{8/3}$ and $\eta^4$. Using this polynomial for $R<\eta$ too changes $F$ by relative order $\eta^{16/3}$. The first bracket has depth average $\eta^3/2$, so expanding the exponential gives

$$F=\eta^{2/3}\int_0^\infty e^{-\pi y^3/3}\left[1+\frac{\pi}{6}\eta^{8/3}y+O(\eta^4)\right]dy .$$

Therefore

$$\boxed{N=A\left(\frac{Ih}{v}\right)^{2/3}\left[1+c\,\eta^{8/3}+O(\eta^4)\right]}$$

where $A=\Gamma(4/3)(3/\pi)^{1/3}$ = 0.879 and $c=\frac{\pi}{6}(3/\pi)^{1/3}\,\Gamma(2/3)/\Gamma(1/3)$ = 0.261.

Define the grain diameter $d$ by $\pi d^2/4=1/N$. To leading order,

$$d=\frac{2}{\sqrt{\pi A}}\left(\frac{v}{Ih}\right)^{1/3},\qquad \frac hd=\frac{\sqrt{\pi A}}{2}\,\eta^{4/3}.$$

The thin limit therefore means $h\ll d$, and its relative correction is of order $(h/d)^2$.

## Thick films

**Predict:** do the faces raise or lower the count relative to a slice of bulk?

They raise it: no grains arrive from outside, so nearby material has longer to nucleate.

Without caps, $F=B\eta$, with $B=\Gamma(5/4)(3/\pi)^{1/4}$ = 0.896. Near one face, put $z=uR$ with $0<u<1$. Then $W=\pi R^4g/3$, where $g=1-(1-u)^3(1+u)/2$. Since $dz=R\,du$ and $\int_0^\infty R\,e^{-\pi gR^4/3}dR=\sqrt3/(4\sqrt g)$, the two faces add

$$D=\frac{\sqrt3}{2}\int_0^1\left(g^{-1/2}-1\right)du ,$$

which equals 0.0867. Both caps act together only for $R>\eta/2$, where $W\ge\pi\eta^4/96$, so the remainder falls faster than any power of $\eta$. Hence

$$N\simeq Bh\left(\frac Iv\right)^{3/4}\left[1+\frac{D}{B\eta}\right].$$

The mean grain volume $h/N$ tends to $\ell^3/B$, independent of thickness.

**Predict:** where do the two leading laws cross?

Setting $A\eta^{2/3}=B\eta$ gives $\eta_\times=(A/B)^3$ = 0.945. There the full double integral, evaluated numerically, exceeds either leading term by 11 percent.

## Short and long anneals

Take $\eta\to0$ at fixed $x=t/t_0$, where $t_0=[3/(\pi Ihv^2)]^{1/3}$. The amorphous fraction becomes $e^{-x^3}$, and the grain count per area at time $t$ is

$$n(t)=Iht_0\int_0^x e^{-s^3}ds .$$

**Predict:** how does $n$ leave its initial straight line, and how does it approach $N$?

Expanding the integrand for $x\ll1$, and integrating its tail by parts for $x\gg1$, gives

$$n=Iht\left(1-\frac{x^3}{4}+\dots\right),\qquad N-n=Iht_0\,\frac{e^{-x^3}}{3x^2}\left(1-\frac{2}{3x^3}+\dots\right).$$

The initial line meets the final plateau at $t=\Gamma(4/3)\,t_0$.

## A model film at 500 °C

Take $h$ = 50 nm, with assumed values $I$ = 10⁹ cm⁻³ s⁻¹ and $v$ = 0.1 nm/s. The results belong to this model.

| Quantity | Value |
|---|---|
| $\ell$ | 562 nm |
| $\eta$ | 0.0889 |
| $N$, leading order | 5.54 × 10⁷ cm⁻² |
| Correction $c\,\eta^{8/3}$ | 0.041 percent |
| $d$ | 1520 nm |
| $t_0$ | 1.24 × 10⁴ s |

The film is thin. Changing one parameter at a time, it reaches the crossover at $h$ = 532 nm, at $I$ = 1.28 × 10¹³ cm⁻³ s⁻¹, or at $v$ = 7.83 × 10⁻⁶ nm/s.

**Predict:** does a cooler anneal give larger grains?

Assume Arrhenius laws for $I$ and $v$, with assumed activation energies $E_I$ = 3 eV and $E_v$ = 2 eV. At absolute temperature $T$, the thin-film laws give

$$d\propto\exp\frac{E_I-E_v}{3k_BT},\qquad t_0\propto\exp\frac{E_I+2E_v}{3k_BT}.$$

Cooling enlarges the grains when $E_I>E_v$; it then also lowers $\eta$, so the film stays thin. Cooling the model film by 25 K multiplies $d$ by 1.18 and the crystallisation time $t_0$ by 3.22.